# The GW Self-Energy and Polarizability from a Delta-Function Vertex, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: the vertex in space and time

### Definitions and conventions

Atomic units are used in the algebra, with $\hbar=e=m_e=1$. A number such as $1$ stands for position, spin and time, $(\mathbf r_1,\sigma_1,t_1)$. The integral $\int d1$ runs over positions and times and sums over spins, and $\delta(1,2)$ is the matching delta function. The symbol $1^+$ means that $t_1$ is replaced by $t_1+\eta$, where $\eta\to0^+$ at the end. The bare interaction is instantaneous, $v(1,2)=v(\mathbf r_1,\mathbf r_2)\,\delta(t_1-t_2)$.

The electrons are at zero temperature in a nondegenerate ground state. Their field operators $\psi(1)$ evolve under the full Hamiltonian, with one-electron part $h$ and interaction $v$. The density operator is $\hat n(1)=\psi^\dagger(1)\psi(1)$. A source $\varphi(1)$ is introduced through

$$S=T\exp\Big[-i\int d3\,\varphi(3)\hat n(3)\Big],\qquad \langle A\rangle_\varphi=\frac{\langle T\,S A\rangle}{\langle T\,S\rangle},$$

where $T$ orders times with later operators to the left and a minus sign for each exchange of Fermi operators. The Green function is

$$G(1,2)=-i\langle\psi(1)\psi^\dagger(2)\rangle_\varphi .$$

The source is a device for generating correlation functions and is set to zero after differentiation. Derivatives taken in this way are time-ordered, not retarded, response functions.

Setting the second time just after the first puts $\psi^\dagger$ on the left and costs one minus sign, so $G(1,1^+)=+i\,n(1)$. Hence

$$n(1)=\langle\hat n(1)\rangle_\varphi=-iG(1,1^+).$$

The total classical potential is $V(1)=\varphi(1)+\int d3\,v(1,3)n(3)$. Its second part is the Hartree potential, so the self-energy $\Sigma$ below does not contain it.

### From the equation of motion to the self-energy

Differentiate $G$ with respect to the source. The numerator gives a factor $-i\hat n(3)$, and the normalization gives a second term:

$$\frac{\delta G(1,2)}{\delta\varphi(3)}=(-i)(-i)\langle\hat n(3)\psi(1)\psi^\dagger(2)\rangle_\varphi+i\,n(3)G(1,2).$$

Since $(-i)^2=-1$, this can be solved for the correlation function:

$$\langle\hat n(3)\psi(1)\psi^\dagger(2)\rangle_\varphi=i\,n(3)G(1,2)-\frac{\delta G(1,2)}{\delta\varphi(3)}.\qquad(1)$$

The field operator obeys

$$i\partial_{t_1}\psi(1)=h(1)\psi(1)+\int d3\,v(1,3)\,\hat n(3)\psi(1),$$

with $\hat n(3)$ standing to the left of $\psi(1)$. Under time ordering this order is kept by placing $t_3$ slightly after $t_1$, which means using $v(1^+,3)$. This is where the infinitesimal in the self-energy originates.

Differentiating $G$ also produces $\delta(1,2)$ from the jump at $t_1=t_2$, and $\varphi(1)G(1,2)$ from the ordering of $\psi(1)$ relative to $S$. Therefore

$$[i\partial_{t_1}-h(1)-\varphi(1)]G(1,2)+i\int d3\,v(1^+,3)\langle\hat n(3)\psi(1)\psi^\dagger(2)\rangle_\varphi=\delta(1,2).$$

Insert (1). Its first term gives $i\cdot i\int v\,n\,G=-\int v\,n\,G$, which turns $\varphi$ into $V$. What remains is

$$[i\partial_{t_1}-h(1)-V(1)]G(1,2)-i\int d3\,v(1^+,3)\frac{\delta G(1,2)}{\delta\varphi(3)}=\delta(1,2).$$

The last term on the left defines the self-energy:

$$\int d5\,\Sigma(1,5)G(5,2)=i\int d3\,v(1^+,3)\frac{\delta G(1,2)}{\delta\varphi(3)}.\qquad(2)$$

The inverse Green function is then

$$G^{-1}(1,2)=[i\partial_{t_1}-h(1)-V(1)]\delta(1,2)-\Sigma(1,2).\qquad(3)$$

### Hedin's equations

Define the vertex as the response of the inverse Green function to the total potential,

$$\Gamma(1,2;3)=-\frac{\delta G^{-1}(1,2)}{\delta V(3)}=\delta(1,2)\delta(1,3)+\frac{\delta\Sigma(1,2)}{\delta V(3)}.\qquad(4)$$

The second form follows directly from (3). Varying $GG^{-1}=1$ gives $\delta G=-G\,(\delta G^{-1})\,G$, so

$$\frac{\delta G(1,2)}{\delta V(4)}=\int d(35)\,G(1,3)\Gamma(3,5;4)G(5,2).\qquad(5)$$

The screened interaction is the total potential caused by a bare one:

$$W(4,1)=\int d6\,\frac{\delta V(4)}{\delta\varphi(6)}\,v(6,1).$$

Now apply the chain rule $\delta G/\delta\varphi=\int(\delta G/\delta V)(\delta V/\delta\varphi)$ in (2) and use (5). Both sides end in the same factor $G(5,2)$. Removing it with $G^{-1}$ gives

$$\Sigma(1,5)=i\int d(34)\,G(1,3)\,W(4,1^+)\,\Gamma(3,5;4).\qquad(6)$$

The polarizability is the response of the density to the total potential. From $n=-iG(1,1^+)$ and (5),

$$P(1,2)=\frac{\delta n(1)}{\delta V(2)}=-i\int d(34)\,G(1,3)\Gamma(3,4;2)G(4,1^+).\qquad(7)$$

Because $V=\varphi+vn$, its response obeys $\delta V/\delta\varphi=1+vP\,\delta V/\delta\varphi$. Multiplication by $v$ from the right gives $W=v+vPW$.

The interaction $W$ is symmetric. The response $\chi(1,2)=\delta n(1)/\delta\varphi(2)$ equals $-i$ times the time-ordered correlation of two density fluctuations. Density operators carry no sign on exchange under $T$, so $\chi(1,2)=\chi(2,1)$. Since $W=v+v\chi v$, also $W(1,2)=W(2,1)$.

### Setting the vertex to delta functions

Drop $\delta\Sigma/\delta V$ in (4), so that $\Gamma(1,2;3)=\delta(1,2)\delta(1,3)$. In (6) the vertex becomes $\delta(3,5)\delta(3,4)$. The first delta function sets $3=5$, and the second then sets $4=5$. Renaming $5$ as $2$ and using the symmetry of $W$ gives

$$\boxed{\Sigma(1,2)=iG(1,2)W(1^+,2)}\qquad(8)$$

In (7) the vertex becomes $\delta(3,4)\delta(3,2)$, which sets both internal points equal to $2$:

$$\boxed{P(1,2)=-iG(1,2)G(2,1^+)}\qquad(9)$$

Equation (9) describes an electron and a hole that travel independently between two points. Within this approximation they influence each other only through the total potential, by way of $W=v+vPW$. The direct attraction between electron and hole belongs to the dropped $\delta\Sigma/\delta V$ and is missing. Equation (8) has the form of exchange, with the bare interaction replaced by a screened and delayed one.

The replacement is an approximation for interacting electrons. The delta-function form of $\Gamma$ is exact when the $\Sigma$ that determines $G$ does not react to $V$. The Hartree Green function, for which $\Sigma=0$, is such a case, and (9) is then the exact Hartree response to $V$. Equation (8) does not become exact in this way, since it gives a nonzero $iGW$ where $\Sigma=0$ was assumed.

### Transforming the products to frequency

Set $\varphi=0$. All functions then depend on time through $\tau=t_1-t_2$, and the convention is

$$f(\omega)=\int d\tau\,e^{i\omega\tau}f(\tau),\qquad f(\tau)=\int\frac{d\omega}{2\pi}\,e^{-i\omega\tau}f(\omega).$$

From here on $G$ is taken diagonal in spin and equal for both spins, and $\mathbf r_1,\mathbf r_2$ are written out. The first time of $W$ in (8) carries the shift, so its time argument is $\tau+\eta$:

$$\Sigma(\mathbf r_1,\mathbf r_2;\omega)=i\int d\tau\,e^{i\omega\tau}\int\frac{d\alpha}{2\pi}e^{-i\alpha\tau}G(\mathbf r_1,\mathbf r_2;\alpha)\int\frac{d\nu}{2\pi}e^{-i\nu(\tau+\eta)}W(\mathbf r_1,\mathbf r_2;\nu).$$

The $\tau$ integral is $2\pi\delta(\omega-\alpha-\nu)$, which fixes $\alpha=\omega-\nu$:

$$\Sigma(\mathbf r_1,\mathbf r_2;\omega)=\frac{i}{2\pi}\int d\nu\,e^{-i\nu\eta}G(\mathbf r_1,\mathbf r_2;\omega-\nu)W(\mathbf r_1,\mathbf r_2;\nu).$$

The symmetry $W(1,2)=W(2,1)$ reads $W(\mathbf r_1,\mathbf r_2;-\nu)=W(\mathbf r_2,\mathbf r_1;\nu)$ in frequency. Changing $\nu$ to $-\nu$ therefore gives

$$\boxed{\Sigma(\mathbf r_1,\mathbf r_2;\omega)=\frac{i}{2\pi}\int d\nu\,e^{i\nu\eta}G(\mathbf r_1,\mathbf r_2;\omega+\nu)W(\mathbf r_2,\mathbf r_1;\nu)}\qquad(10)$$

The sign in the exponent belongs to the sign of $\nu$ inside $G$: $e^{+i\nu\eta}$ goes with $\omega+\nu$, and $e^{-i\nu\eta}$ with $\omega-\nu$. With time-reversal symmetry $W$ is symmetric in its positions at each frequency, and the order of its arguments is immaterial.

In (9) the second Green function has time argument $t_2-t_1-\eta=-\tau-\eta$, so

$$G(\mathbf r_2,\mathbf r_1;-\tau-\eta)=\int\frac{d\nu}{2\pi}\,e^{i\nu(\tau+\eta)}G(\mathbf r_2,\mathbf r_1;\nu).$$

The remaining time integral, $\int d\tau\,e^{i(\omega+\nu)\tau}G(\mathbf r_1,\mathbf r_2;\tau)$, is $G(\mathbf r_1,\mathbf r_2;\omega+\nu)$. Hence

$$\boxed{P(\mathbf r_1,\mathbf r_2;\omega)=-\frac{i}{2\pi}\int d\nu\,e^{i\nu\eta}G(\mathbf r_1,\mathbf r_2;\omega+\nu)G(\mathbf r_2,\mathbf r_1;\nu)}\qquad(11)$$

This is the contribution of one spin. The sum over both spins enters $W=v+vPW$.

### What the convergence factor does

The bare interaction does not depend on frequency, so its contribution to (10) contains $\int d\nu\,G(\omega+\nu)$. For large $|\nu|$ the contribution of each single level to $G$ falls only as $1/\nu$, and its integral needs a prescription.

Take independent-particle levels $\varepsilon_n$ with orbitals $\psi_n$ and chemical potential $\mu$ in the gap:

$$G(\mathbf r_1,\mathbf r_2;\omega)=\sum_n\frac{\psi_n(\mathbf r_1)\psi_n^*(\mathbf r_2)}{\omega-\varepsilon_n+i\gamma s_n},\qquad s_n=\mathrm{sgn}(\varepsilon_n-\mu).\qquad(12)$$

Here $\gamma\to0^+$ records the time ordering. It is a different infinitesimal from $\eta$, and it is called delta in the numerical output. As a function of $\nu$, $G(\omega+\nu)$ has poles at $\nu=\varepsilon_n-\omega-i\gamma s_n$. They lie above the real axis for occupied levels and below it for empty ones.

The factor $e^{i\nu\eta}$ decays in the upper half plane, so the contour is closed there. An occupied level contributes

$$\frac{i}{2\pi}\,(2\pi i)\,e^{i\eta(\varepsilon_n-\omega+i\gamma)}\to-1,$$

and an empty level contributes $0$. With $\rho(\mathbf r_1,\mathbf r_2)=\sum_n^{\rm occ}\psi_n(\mathbf r_1)\psi_n^*(\mathbf r_2)$ for one spin, the bare part is

$$\Sigma_x(\mathbf r_1,\mathbf r_2)=-\rho(\mathbf r_1,\mathbf r_2)\,v(\mathbf r_1,\mathbf r_2).\qquad(13)$$

This is the exchange operator. The time form agrees: the delta function in $v$ selects $\tau=-\eta$, where $G=i\rho$, and $i\cdot i\rho\,v=-\rho v$.

If the factor is omitted and the integral is cut off symmetrically, write $x=\nu+\omega-\varepsilon_n$. For an occupied level,

$$\frac1{x-i\gamma}=\frac{x}{x^2+\gamma^2}+\frac{i\gamma}{x^2+\gamma^2}.$$

The odd part integrates to zero as the cutoff grows, and the even part gives $i\pi$. The weight is $(i/2\pi)(i\pi)=-1/2$. For an empty level the sign of $i\gamma$ is reversed and the weight is $+1/2$. The opposite factor $e^{-i\nu\eta}$ closes the contour below and gives $0$ and $+1$.

Direct quadrature confirms these values. For an occupied level at $-2$ eV relative to $\omega$, with $\gamma=0.3$ eV, the real part of the weight is $-0.9511$ at $\eta=0.1\ \mathrm{eV}^{-1}$ and $-0.9968$ at $\eta=0.01\ \mathrm{eV}^{-1}$. The approach to $-1$ follows the factor $e^{i\eta(\varepsilon_n-\omega+i\gamma)}$.

### The limit of fast screening

Write $W=v+W_c$. Suppose that $W_c(\tau)$ dies out much faster than the phases $e^{i(\omega-\varepsilon_n)\tau}$ vary for the levels that matter. Then $G$ may be replaced by its values on either side of $\tau=0$:

$$G(0^+)=-i[\delta(\mathbf r_1-\mathbf r_2)-\rho],\qquad G(0^-)=i\rho .$$

With time-reversal symmetry $W_c(\tau)$ is even in $\tau$, so each side carries half of its time integral $W_c(\omega=0)$. The retained part is

$$\frac i2\,[G(0^+)+G(0^-)]\,W_c(0)=\Big[\tfrac12\delta(\mathbf r_1-\mathbf r_2)-\rho\Big]W_c(0).$$

Together with (13) this gives

$$\Sigma\approx-\rho\,W(\omega=0)+\tfrac12\,\delta(\mathbf r_1-\mathbf r_2)\,W_c(\omega=0).$$

The first term is statically screened exchange. The second is a local energy from the polarization that the electron induces around itself. The weights $\pm1/2$ are right here, because $W_c$ extends to both sides of $\tau=0$. They are wrong for $v$, whose time lies entirely at $\tau=-\eta$.

## Second derivation: a single frequency and a frozen self-energy

### Symbols and results carried over

The Green function is $G$, the bare and screened interactions are $v$ and $W$, and $P$ is the response of the density $n(1)=-iG(1,1^+)$ to the total potential $V=\varphi+vn$. The source $\varphi$ is set to zero at the end. The superscript $+$ advances a time by $\eta\to0^+$, and $\gamma\to0^+$ shifts the poles of $G$. The Fourier convention is $f(\omega)=\int d\tau\,e^{i\omega\tau}f(\tau)$. From the first half two relations are needed:

$$\int d5\,\Sigma(1,5)G(5,2)=i\int d3\,v(1^+,3)\frac{\delta G(1,2)}{\delta\varphi(3)},\qquad G^{-1}=i\partial_t-h-V-\Sigma .\qquad(14)$$

The results to be recovered are the convolutions (10) and (11). Neither the vertex function nor the symmetry of $W$ will be used.

### Response of $G$ at one frequency

Let the total potential change by $\delta V(\mathbf r,t)=u_\nu(\mathbf r)e^{-i\nu t}$, and hold $\Sigma$ fixed. Then (14) gives $\delta G^{-1}=-\delta V$, and $\delta G=-G(\delta G^{-1})G=G\,\delta V\,G$. With the positions written out,

$$\delta G(\mathbf r_1t_1,\mathbf r_2t_2)=\int d\mathbf r_4dt_4\,G(\mathbf r_1,\mathbf r_4;t_1-t_4)\,u_\nu(\mathbf r_4)e^{-i\nu t_4}\,G(\mathbf r_4,\mathbf r_2;t_4-t_2).$$

Expand the left $G$ in frequencies $\alpha$ and the right one in frequencies $\beta$. The $t_4$ dependence is $e^{i(\alpha-\nu-\beta)t_4}$, so its integral sets $\alpha=\beta+\nu$:

$$\delta G=\int\frac{d\beta}{2\pi}\,e^{-i(\beta+\nu)t_1+i\beta t_2}\int d\mathbf r_4\,G(\mathbf r_1,\mathbf r_4;\beta+\nu)\,u_\nu(\mathbf r_4)\,G(\mathbf r_4,\mathbf r_2;\beta).\qquad(15)$$

The electron arrives with frequency $\beta$, absorbs $\nu$ from the potential, and leaves with $\beta+\nu$.

The first derivation has given the convolutions (10) and (11), and the second has reached (15), the response of $G$ to a potential of one frequency with $\Sigma$ held fixed. It remains to recover (10) and (11) from that response, evaluate them as sums over poles, and test the approximation on a two-site model.
